# Landau order needed for monoclinic and triclinic ferroelectric phases: verification in Python

```python
"""Which ferroelectric phases can a cubic Landau polynomial of given order have?

Result under test: isolated minima of monoclinic symmetry need order 8 in the
polarization P, and isolated minima of triclinic symmetry need order 12.
Symbols: x, y, z = squares of the components of P;
  e1 = x+y+z, e2 = xy+yz+zx, e3 = xyz (the basic cubic invariants).
  M_A: squares (u,u,v), v>u;  M_B: squares (u,u,v), v<u;  M_C: squares (x,y,0).
  w = v-u.  K, E, D, H, B are Landau coefficients.
All quantities are in reduced units: equilibrium e1 = 1, energies in a unit f0.
"""
import itertools
import numpy as np
import sympy as sp
from scipy.linalg import null_space
from scipy.optimize import minimize

rng = np.random.default_rng(7)
p = sp.symbols("px py pz", real=True)
X = [c**2 for c in p]
e1 = sum(X)
e2 = X[0]*X[1] + X[1]*X[2] + X[2]*X[0]
e3 = X[0]*X[1]*X[2]

# ---- the 48 operations of the cubic group and the number of invariants
group = []
for perm in itertools.permutations(range(3)):
    for signs in itertools.product((1, -1), repeat=3):
        g = np.zeros((3, 3))
        for i in range(3):
            g[i, perm[i]] = signs[i]
        group.append(g)
molien = np.zeros(13)
for g in group:
    c = np.poly(g)
    series = np.zeros(13)
    series[0] = 1.0
    for n in range(1, 13):
        series[n] = -sum(c[k]*series[n-k] for k in range(1, min(3, n) + 1))
    molien += series/len(group)
powers = [(i, j, k) for i in range(7) for j in range(4) for k in range(3)
          if 1 <= i + 2*j + 3*k <= 6]
for n in range(1, 13):
    built = sum(2*(i + 2*j + 3*k) == n for i, j, k in powers)
    assert abs(molien[n] - built) < 1e-9
print("independent invariants at orders 2,4,...,12:",
      [int(round(molien[n])) for n in range(2, 13, 2)])

# ---- the invariants are local coordinates away from the symmetry planes
jac = sp.Matrix([e1, e2, e3]).jacobian(p).det()
vander = (X[0]-X[1])*(X[1]-X[2])*(X[2]-X[0])
assert sp.expand(jac**2 - (8*p[0]*p[1]*p[2]*vander)**2) == 0

# ---- random potentials made stationary at a chosen point: can it be a minimum?
pairs = [(0, 0), (1, 1), (2, 2), (0, 1), (0, 2), (1, 2)]
table = []
for i, j, k in powers:
    m = sp.expand(e1**i * (3*e2)**j * (27*e3)**k)
    grad = [sp.diff(m, a) for a in p]
    table += grad + [sp.diff(grad[a], p[b]) for a, b in pairs]
derivs = sp.lambdify(p, table, "numpy")
orders = np.array([2*(i + 2*j + 3*k) for i, j, k in powers])


def random_squares(kind):
    r = rng.random()
    if kind == "T":
        s = [0, 0, 1]
    elif kind == "O":
        s = [0, 0.5, 0.5]
    elif kind == "R":
        s = [1/3, 1/3, 1/3]
    elif kind == "M_A":
        u = 0.05 + 0.23*r
        s = [u, u, 1 - 2*u]
    elif kind == "M_B":
        u = 0.38 + 0.10*r
        s = [u, u, 1 - 2*u]
    elif kind == "M_C":
        s = [0.1 + 0.3*r, 0.9 - 0.3*r, 0]
    else:
        a, b = 0.05 + 0.1*r, 0.25 + 0.1*rng.random()
        s = [a, b, 1 - a - b]
    return np.array(s)*(0.5 + rng.random())


lowest_order = {"T": 4, "R": 4, "O": 6, "M_A": 8, "M_B": 8, "M_C": 8,
                "triclinic": 12}
n_points, n_draws = 20, 2000
print("random potentials per entry:", n_points*n_draws)
print("share (%) in which the stationary point is a minimum, orders 4,6,8,10,12:")
for kind, first in lowest_order.items():
    hits = dict.fromkeys((4, 6, 8, 10, 12), 0)
    for _ in range(n_points):
        point = np.sqrt(random_squares(kind))
        d = np.array(derivs(*point), dtype=float).reshape(len(powers), 9)
        for order in hits:
            use = d[orders <= order]
            free = null_space(use[:, :3].T, rcond=1e-10)
            coef = rng.normal(size=(n_draws, free.shape[1])) @ free.T
            h6 = coef @ use[:, 3:]
            hess = np.empty((n_draws, 3, 3))
            for col, (a, b) in enumerate(pairs):
                hess[:, a, b] = hess[:, b, a] = h6[:, col]
            ev = np.linalg.eigvalsh(hess)
            hits[order] += int(np.sum(ev[:, 0] > 1e-9*np.abs(ev).max(axis=1)))
    for order, n in hits.items():
        assert (n > 0) == (order >= first), (kind, order, n)
    print(f"  {kind:9s}", "  ".join(f"{100*n/(n_points*n_draws):7.3f}"
                                     for n in hits.values()))

# ---- explicit potentials whose global minimum has the wanted symmetry
K = sp.Integer(1)


def plane_potential(u, D, E):
    """Order-8 potential designed for squares (u, u, 1-2u)."""
    q = 2*u - 3*u**2
    cubic = (X[0] - u*e1)*(X[1] - u*e1)*(X[2] - u*e1)
    return K*(e1 - 1)**2 + E*(e2 - q*e1**2)**2 + D*e1*cubic


def hessian_at(F, squares):
    h = sp.lambdify(p, sp.hessian(F, p), "numpy")
    return np.array(h(*np.sqrt(np.array(squares, dtype=float))), dtype=float)


def global_minimum(F, starts=30):
    f = sp.lambdify(p, F, "numpy")
    runs = [minimize(lambda v: float(f(*v)), rng.normal(size=3)*0.6,
                     method="BFGS", options={"gtol": 1e-8})
            for _ in range(starts)]
    best = min(runs, key=lambda r: r.fun)
    return np.sort(best.x**2), best.fun


def variants(squares):
    v = np.sqrt(np.array(squares, dtype=float))
    return len({tuple(np.round(g @ v, 8) + 0.0) for g in group})


R_ = sp.Rational
E8 = sp.Integer(2)
uA, uB, xC = R_(1, 5), R_(9, 20), R_(7, 10)
qC = xC*(1 - xC)
q12, r12 = R_(27, 100), R_(18, 1000)
E12, H12 = sp.Integer(9), sp.Integer(729)
cases = [
    ("M_A", plane_potential(uA, -1, E8), [uA, uA, 1-2*uA], 8),
    ("M_B", plane_potential(uB, 1, E8), [uB, uB, 1-2*uB], 8),
    ("M_C", K*(e1-1)**2 + E8*(e2-qC*e1**2)**2 + e1*e3, [xC, 1-xC, 0], 8),
    ("triclinic", K*(e1-1)**2 + E12*(e2-q12)**2 + H12*(e3-r12)**2,
     np.sort(np.roots([1, -1, float(q12), -float(r12)]).real), 12)]
print(f"explicit potentials: K = {K}, E = {E8}, D = -1 (M_A), +1 (M_B, M_C)")
print(f"design: u(M_A) = {float(uA)}, u(M_B) = {float(uB)}, q(M_C) = {float(qC):.2f}")
print(f"triclinic: K = {K}, E = {E12}, H = {H12}, q = {float(q12)}, r = {float(r12)}")
for name, F, squares, order in cases:
    assert sp.Poly(sp.expand(F), *p).total_degree() == order
    found, value = global_minimum(F)
    target = np.sort(np.array(squares, dtype=float))
    assert np.allclose(found, target, atol=1e-4) and abs(value) < 1e-8
    ev = np.linalg.eigvalsh(hessian_at(F, squares))
    assert ev[0] > 1e-3
    if name in ("M_A", "M_B"):
        u, v = float(squares[0]), float(squares[2])
        D, w = (-1 if name == "M_A" else 1), v - u
        formula = [8*float(K), -4*u*w*D, 4*u*v*w*(4*float(E8)*w + D)]
        assert np.allclose(ev, np.sort(formula), atol=1e-9)
    if name == "M_C":
        a, b = float(squares[0]), float(squares[1])
        formula = [8*float(K), 2*a*b, 8*float(E8)*a*b*(a - b)**2]
        assert np.allclose(ev, np.sort(formula), atol=1e-9)
    print(f"  {name}: order {order}, squares found",
          " ".join(f"{abs(s):.4f}" for s in found), f", {variants(squares)} variants")
    print("     Hessian eigenvalues (f0):", " ".join(f"{t:.4f}" for t in ev))
print("variants of T, O, R:", variants([0, 0, 1]), variants([0, .5, .5]),
      variants([1/3]*3))

# ---- the M_A potential written in the ordinary invariants
q = 2*uA - 3*uA**2
c1 = E8*q**2 - uA**2*(1 - uA)
c2 = -2*E8*q + uA
ordinary = K*(e1-1)**2 + c1*e1**4 + c2*e1**2*e2 + E8*e2**2 - e1*e3
assert sp.expand(ordinary - cases[0][1]) == 0
print(f"M_A coefficients (f0): e1^4 {float(c1):.4f}, e1^2 e2 {float(c2):.4f}, "
      f"e2^2 {float(E8):.4f}, e1 e3 -1.0000")

# ---- thresholds for local and for global stability, by Hessian and by grid
N = 900
ia, ib = np.meshgrid(np.arange(N+1), np.arange(N+1), indexing="ij")
ic = N - ia - ib
keep = (ia <= ib) & (ib <= ic)
grid = np.stack([ia[keep], ib[keep], ic[keep]], axis=1)/N
gx, gy, gz = grid.T
g2, g3 = gx*gy + gy*gz + gz*gx, gx*gy*gz
for name, u, D in (("M_A", uA, -1), ("M_B", uB, 1)):
    w = float(1 - 3*u)
    local, world = 1/(4*abs(w)), 1/(3*abs(w))
    sq = [u, u, 1 - 2*u]
    low = [np.linalg.eigvalsh(hessian_at(plane_potential(u, D, t*local), sq))[0]
           for t in (0.99, 1.01)]
    assert low[0] < -1e-6 and low[1] > 1e-6
    uf = float(u)
    for factor, winner in ((0.99, [1/3]*3), (1.01, [uf, uf, 1-2*uf])):
        G = (factor*world*(g2 - (2*uf - 3*uf**2))**2
             + D*(gx - uf)*(gy - uf)*(gz - uf))
        assert np.allclose(grid[np.argmin(G)], np.sort(winner), atol=1e-9)
    print(f"{name}: w = {w:.3f}, least E for local minimum {local:.4f}, "
          f"for global minimum {world:.4f} (f0)")

# ---- rotation of P at fixed length: G = B e2 + D e3 + E e2^2 with e1 = 1
E, D = 1.0, -1.0


def G_direction(vec, B):
    s = np.asarray(vec)**2
    s = s/s.sum()
    a2 = s[0]*s[1] + s[1]*s[2] + s[2]*s[0]
    return B*a2 + D*s[0]*s[1]*s[2] + E*a2**2


def B_of_u(u):
    return -2*E*(2*u - 3*u**2) - D*u


def angle(u):
    return np.degrees(np.arccos(np.sqrt(1 - 2*u)))


w_jump = abs(D)/(3*E)
u_jump = (1 - w_jump)/3
B_jump = B_of_u(u_jump)
lo, hi = -0.5, 0.0
for _ in range(45):
    mid = 0.5*(lo + hi)
    best = grid[np.argmin(mid*g2 + D*g3 + E*g2**2)]
    if best[2] - best[0] < 1e-9:
        lo = mid
    else:
        hi = mid
assert abs(lo - B_jump) < 1e-6
best = grid[np.argmin((B_jump + 1e-6)*g2 + D*g3 + E*g2**2)]
assert np.allclose(best, [u_jump, u_jump, 1 - 2*u_jump], atol=2/N)

B_M_limit = B_of_u((1 - abs(D)/(4*E))/3)
B_R_limit = -(2*E + D)/3
r0 = np.ones(3)/np.sqrt(3)
tangent = np.array([1, 1, -2])/np.sqrt(6)
h = 1e-3
for shift, sign in ((-0.01, 1), (0.01, -1)):
    B = B_R_limit + shift
    curv = (G_direction(r0 + h*tangent, B) + G_direction(r0 - h*tangent, B)
            - 2*G_direction(r0, B))/h**2
    assert sign*curv > 1e-4

print(f"rotation model: E = {E}, D = {D} (f0), e1 = 1")
for B in (0.10, -0.05, -0.20, -0.36, -0.40):
    if B >= 0:
        phase, u = "T", 0.0
    elif B > B_jump:
        b = 4*E + D
        phase, u = "M_A", (b - np.sqrt(b*b + 24*E*B))/(12*E)
    else:
        phase, u = "R", 1/3
    runs = [minimize(G_direction, rng.normal(size=3), args=(B,), method="BFGS",
                     options={"gtol": 1e-9}) for _ in range(20)]
    vec = min(runs, key=lambda r: r.fun).x
    s = np.sort(vec**2/np.sum(vec**2))
    assert np.allclose(s, [u, u, 1 - 2*u], atol=2e-5), (B, s, u)
    print(f"  B = {B:5.2f} f0: {phase:3s} u = {u:.4f}, "
          f"angle from [001] = {angle(u):.2f} deg")
print(f"M_A-R transition: B = {B_jump:.5f} f0 (grid search {lo:.5f} f0)")
print(f"  at the transition u = {u_jump:.4f}, w = {w_jump:.4f}")
print(f"  angle jumps from {angle(u_jump):.2f} to {angle(1/3):.2f} deg, "
      f"by {angle(1/3) - angle(u_jump):.2f} deg")
print(f"M_A metastable down to B = {B_M_limit:.4f} f0, "
      f"R metastable up to B = {B_R_limit:.4f} f0")
print("no test failed")
```

Output:

```
independent invariants at orders 2,4,...,12: [1, 2, 3, 4, 5, 7]
random potentials per entry: 40000
share (%) in which the stationary point is a minimum, orders 4,6,8,10,12:
  T          24.880   24.980   24.867   25.468   25.288
  R          19.575   20.247   23.480   23.527   22.788
  O           0.000    9.830    9.585   10.205    9.752
  M_A         0.000    0.000    2.453    3.248    4.090
  M_B         0.000    0.000    1.120    3.320    7.220
  M_C         0.000    0.000    9.572    8.998    9.385
  triclinic   0.000    0.000    0.000    0.000    5.260
explicit potentials: K = 1, E = 2, D = -1 (M_A), +1 (M_B, M_C)
design: u(M_A) = 0.2, u(M_B) = 0.45, q(M_C) = 0.21
triclinic: K = 1, E = 9, H = 729, q = 0.27, r = 0.018
  M_A: order 8, squares found 0.2000 0.2000 0.6000 , 24 variants
     Hessian eigenvalues (f0): 0.3200 0.4224 8.0000
  M_B: order 8, squares found 0.1000 0.4500 0.4500 , 24 variants
     Hessian eigenvalues (f0): 0.1134 0.6300 8.0000
  M_C: order 8, squares found 0.0000 0.3000 0.7000 , 24 variants
     Hessian eigenvalues (f0): 0.4200 0.5376 8.0000
  triclinic: order 12, squares found 0.1000 0.3000 0.6000 , 48 variants
     Hessian eigenvalues (f0): 0.2579 3.7944 55.6192
variants of T, O, R: 6 12 8
M_A coefficients (f0): e1^4 0.1248, e1^2 e2 -0.9200, e2^2 2.0000, e1 e3 -1.0000
M_A: w = 0.400, least E for local minimum 0.6250, for global minimum 0.8333 (f0)
M_B: w = -0.350, least E for local minimum 0.7143, for global minimum 0.9524 (f0)
rotation model: E = 1.0, D = -1.0 (f0), e1 = 1
  B =  0.10 f0: T   u = 0.0000, angle from [001] = 0.00 deg
  B = -0.05 f0: M_A u = 0.0173, angle from [001] = 10.71 deg
  B = -0.20 f0: M_A u = 0.0792, angle from [001] = 23.46 deg
  B = -0.36 f0: M_A u = 0.2000, angle from [001] = 39.23 deg
  B = -0.40 f0: R   u = 0.3333, angle from [001] = 54.74 deg
M_A-R transition: B = -0.37037 f0 (grid search -0.37037 f0)
  at the transition u = 0.2222, w = 0.3333
  angle jumps from 41.81 to 54.74 deg, by 12.93 deg
M_A metastable down to B = -0.3750 f0, R metastable up to B = -0.3333 f0
no test failed
```
